# Quasiparticle recombination and phonon scattering rates in a superconductor, part 1

(Sections cited here and not found follow in the second part.)

A quasiparticle at the gap edge of a superconductor can absorb a thermal phonon, or it can pair with a second quasiparticle and emit a phonon of energy at least $2\Delta$. Suppose that for $T\ll\Delta$ these rates are estimated by inserting the superconducting density of states $N(E')=E'/\sqrt{E'^2-\Delta^2}$ into the normal-state golden rule. For a spectrum $\alpha^2F=b\Omega^2$ the absorption integrand is then $b\Omega^2\sqrt{\Delta/2\Omega}\,n(\Omega)$, which gives a rate proportional to $T^{5/2}$, while the correct power is $T^{7/2}$. The recombination rate comes out half as large as it should. Both rates are also too large by the mass-renormalization factor $Z_1\approx1+\lambda$. The first two faults come from treating a quasiparticle as an electron, although it is a superposition of electron and hole whose two amplitudes interfere. Kaplan's rates cure all three.

The algebra is in atomic units with $\hbar=k_B=1$; $f$ and $n$ are the Fermi and Bose functions at temperature $T$. The superconductor is isotropic and particle-hole symmetric with a constant single-spin band density of states $N_0$, the phonons are in equilibrium, and $\alpha^2F(\Omega)=N_0\langle|g_{kk'}|^2\delta(\Omega-\Omega_{k'-k})\rangle$, averaged over the Fermi surface and summed over branches. For a gap $\Delta$ and renormalization $Z_1$ that are real and constant over the energies involved, a quasiparticle of energy $E\ge\Delta$ decays at the rate $1/\tau=1/\tau_s+1/\tau_r$, with

$$\frac1{\tau_r}=\frac{2\pi}{Z_1[1-f(E)]}\int_{E+\Delta}^\infty d\Omega\,\alpha^2F\,N(\Omega-E)\Big[1+\frac{\Delta^2}{E(\Omega-E)}\Big](n+1)\,f(\Omega-E),\tag{1}$$

$$\frac1{\tau_s}=\frac{2\pi}{Z_1[1-f(E)]}\Big\{\int_0^{E-\Delta}d\Omega\,\alpha^2F\,N(E-\Omega)\Big[1-\frac{\Delta^2}{E(E-\Omega)}\Big](n+1)[1-f(E-\Omega)]+\int_0^\infty d\Omega\,\alpha^2F\,N(E+\Omega)\Big[1-\frac{\Delta^2}{E(E+\Omega)}\Big]n\,[1-f(E+\Omega)]\Big\},\tag{2}$$

where $n=n(\Omega)$.

## First derivation: the pole of the Eliashberg Green's function

**Vertex and self-energy.** Take the Nambu spinor $\Psi_k=(c_{k\uparrow},c^\dagger_{-k\downarrow})^T$. Time reversal gives the process $-k'\!\downarrow\,\to-k\!\downarrow$ the same matrix element as $k\!\uparrow\,\to k'\!\uparrow$, and both transfer the momentum $k'-k$. For $k\ne k'$, anticommutation gives

$$c^\dagger_{k'\uparrow}c_{k\uparrow}+c^\dagger_{-k\downarrow}c_{-k'\downarrow}=c^\dagger_{k'\uparrow}c_{k\uparrow}-c_{-k'\downarrow}c^\dagger_{-k\downarrow}=\Psi^\dagger_{k'}\tau_3\Psi_k ,$$

so the phonon vertex is $\tau_3$. Write the self-energy as $\Sigma(z)=z(1-Z)+\phi\tau_1$; particle-hole symmetry removes a $\tau_3$ part. Then $G^{-1}=zZ-\xi\tau_3-\phi\tau_1$, and since $(\xi\tau_3+\phi\tau_1)^2=\xi^2+\phi^2$,

$$G=\frac{zZ+\xi\tau_3+\phi\tau_1}{z^2Z^2-\xi^2-\phi^2}.$$

In the Migdal approximation the self-energy is the one-phonon diagram with the full $G$ and the phonon propagator $D(i\nu)=-2\Omega/(\nu^2+\Omega^2)$:

$$\Sigma(i\omega_n)=-T\sum_m\sum_{k'}|g|^2D\,\tau_3G\tau_3=T\sum_m\lambda(i\omega_n-i\omega_m)\,\tau_3\,g(i\omega_m)\,\tau_3 ,$$

$$\lambda(z)=\int_0^\infty d\Omega\,\alpha^2F\Big[\frac1{\Omega-z}+\frac1{\Omega+z}\Big],\qquad g(z)=\int d\xi\,G(\xi,z).$$

The Coulomb pseudopotential $\mu^*$ adds a real constant to $\phi$. It helps fix the size of $\Delta$ and has no imaginary part.

**The $\xi$ integral.** Let $a^2=z^2Z^2-\phi^2$ with $\mathrm{Im}\,a>0$. The $\tau_3$ term is odd in $\xi$ and drops. Closing the contour above, around the pole $\xi=a$ of $-1/[(\xi-a)(\xi+a)]$, gives $2\pi i\cdot(-1/2a)=-i\pi/a$. With $\Delta=\phi/Z$ and $r=a/Z=\sqrt{z^2-\Delta^2}$,

$$g(z)=-i\pi\,[N(z)+P(z)\tau_1],\qquad N=\frac zr,\quad P=\frac\Delta r .$$

$Z$ has cancelled. This is why (1) and (2) carry one power of $1/Z_1$, coming from the initial state alone. On the Matsubara axis $r=iR_m$ with $R_m=\sqrt{\omega_m^2+\Delta_m^2}$, so $g=-\pi(i\omega_m+\Delta_m\tau_1)/R_m$. With $\tau_3\tau_1\tau_3=-\tau_1$,

$$i\omega_nZ_n=i\omega_n+i\pi T\sum_m\lambda\,\frac{\omega_m}{R_m},\qquad\phi_n=\pi T\sum_m(\lambda-\mu^*)\frac{\Delta_m}{R_m}.\tag{3}$$

The signs give $Z>1$ and a phonon term that sustains the gap, as an attractive interaction must.

**Spectral form.** $G$ is analytic off the real axis, so $g(z)=\int dE'\rho(E')/(z-E')$ with symmetric limits and $\rho=-\pi^{-1}\mathrm{Im}\,g(E'+i0)=\mathrm{Re}N+\mathrm{Re}P\,\tau_1$. For real constant $\Delta$ the condition $\mathrm{Im}\,r>0$ fixes the branch. For $x>\Delta$, $r=+\sqrt{x^2-\Delta^2}$. In the gap $r=i\sqrt{\Delta^2-x^2}$. For $x<-\Delta$, $(x+i0)^2$ lies just below the positive real axis, and the root with positive imaginary part is $r=-\sqrt{x^2-\Delta^2}$. Hence $\mathrm{Re}N$ is even, $\mathrm{Re}P$ is odd, and both vanish in the gap.

Partial fractions and $T\sum_m e^{i\omega_m0^+}/(i\omega_m-a)=f(a)$ give

$$T\sum_m\frac1{(i\omega_m-a)(i\omega_m-b)}=\frac{f(a)-f(b)}{a-b}.$$

The first term of $\lambda(i\omega_n-i\omega_m)$ is $1/(i\omega_m-b)$ with $b=i\omega_n-\Omega$. Because $e^{i\omega_n/T}=-1$, $f(b)=1/(1-e^{-\Omega/T})=n+1$. The second term is $-1/(i\omega_m-b)$ with $b=i\omega_n+\Omega$ and $f(b)=-n$. Setting $a=E'$ and then replacing $i\omega_n$ by $z$,

$$\Sigma(z)=\int d\Omega\,\alpha^2F\int dE'\,\tau_3\rho(E')\tau_3\,K,\qquad K=\frac{n+1-f(E')}{z-E'-\Omega}+\frac{n+f(E')}{z-E'+\Omega}.\tag{4}$$

This function is analytic in the upper half plane and has no exponential dependence on $z$, so it is the retarded self-energy.

An equivalent form serves for real parts and for the continuation below the real axis. Do the same sum with a complex $z$ already in place of $i\omega_n$. The two terms become $[f(z-\Omega)-f(E')]/(z-\Omega-E')$ and $[f(E')-f(z+\Omega)]/(z+\Omega-E')$. Subtracting them from $K$ and using $1-f(z-\Omega)=f(\Omega-z)$ leaves $[n+f(\Omega-z)]/(z-\Omega-E')+[n+f(\Omega+z)]/(z+\Omega-E')$, whose $E'$ integrals are $g(z\mp\Omega)$. This is the Marsiglio–Schossmann–Carbotte form:

$$zZ=z+i\pi T\sum_m\lambda(z-i\omega_m)\frac{\omega_m}{R_m}+i\pi\!\int\!d\Omega\,\alpha^2F\{[n+f(\Omega-z)]N(z-\Omega)+[n+f(\Omega+z)]N(z+\Omega)\},$$

$$\phi=\pi T\sum_m[\lambda(z-i\omega_m)-\mu^*]\frac{\Delta_m}{R_m}+i\pi\!\int\!d\Omega\,\alpha^2F\{[n+f(\Omega-z)]P(z-\Omega)+[n+f(\Omega+z)]P(z+\Omega)\}.\tag{5}$$

The program tests the $\xi$ integral by quadrature, and tests (3) and (5) against a quadrature of (4) for single Einstein modes.

**Imaginary parts.** At $z=E+i0$, $\mathrm{Im}\,K=-\pi\{[n+1-f(E')]\delta(E-E'-\Omega)+[n+f(E')]\delta(E-E'+\Omega)\}$. Write $Z=Z_1+iZ_2$ and $\phi=\phi_1+i\phi_2$. The unit-matrix part of $\Sigma$ has imaginary part $-EZ_2$, and the $\tau_1$ part acquires a minus sign from $\tau_3\tau_1\tau_3$, so

$$EZ_2=\pi\!\int\!d\Omega\,\alpha^2F\{[n+f(\Omega-E)]\,\mathrm{Re}N(E-\Omega)+[n+f(\Omega+E)]\,\mathrm{Re}N(E+\Omega)\},\tag{6}$$

and $\phi_2$ is the same expression with $P$ in place of $N$.

**The pole.** The quasiparticle is the solution $z=E-i\Gamma$ of $\mathcal D(z)\equiv z^2Z^2-\phi^2=\xi^2$. Its amplitude varies as $e^{-izt}$, so the probability decays at $1/\tau=2\Gamma$. Treat $\Gamma$, $Z_2$ and $\phi_2$ as first-order small. On the real axis $\mathcal D=\mathcal D_1+i\mathcal D_2$ with $\mathcal D_1=E^2Z_1^2-\phi_1^2$ and $\mathcal D_2=2E^2Z_1Z_2-2\phi_1\phi_2$. Then $\mathcal D(E-i\Gamma)\approx\mathcal D_1+i\mathcal D_2-i\Gamma\,\partial_E\mathcal D_1$. The real part gives the dispersion $\mathcal D_1=\xi^2$, and the imaginary part gives $\Gamma=\mathcal D_2/\partial_E\mathcal D_1$. Dividing numerator and denominator by $2EZ_1$, with $\Delta_1=\phi_1/Z_1$,

$$\Gamma=\frac{EZ_2-(\Delta_1/E)\,\phi_2}{Z_{\rm eff}},\qquad Z_{\rm eff}=\frac{\partial_E(E^2Z_1^2-\phi_1^2)}{2EZ_1}.\tag{7}$$

If $Z_1$ and $\phi_1$ do not depend on $E$, then $Z_{\rm eff}=Z_1$. The program finds the pole of (5) below the real axis by Newton iteration for a three-mode model with a dispersive real part. In units of the gap, the pole and formula (7) both give $2\Gamma=1.09633\times10^{-3}$, with $Z_{\rm eff}=1.9637$; using $Z_1=1.9845$ instead would lower the rate by 1%.

**Coherence factors.** Inserting (6) into (7) produces the combination $\mathrm{Re}[N(x)-(\Delta/E)P(x)]$ at $x=E\mp\Omega$. For $x=E'>\Delta$, $P=N\Delta/E'$ and the combination is $N(E')[1-\Delta^2/EE']$. This covers $x=E+\Omega$ (absorption) and $x=E-\Omega$ with $\Omega<E-\Delta$ (emission). For $E-\Delta<\Omega<E+\Delta$ the argument $E-\Omega$ lies in the gap and nothing contributes. For $\Omega>E+\Delta$ put $x=-E'$ with $E'=\Omega-E>\Delta$; $N$ is even and $P$ is odd, so the combination is $N(E')[1+\Delta^2/EE']$. A negative-energy final state means that a thermal quasiparticle $E'$ is removed, which is recombination. Thus

$$\frac1\tau=\frac{2\pi}{Z_1}\Big\{\int_0^{E-\Delta}\!\!\alpha^2F\,C_-(E-\Omega)[n+f(\Omega-E)]+\int_0^\infty\!\!\alpha^2F\,C_-(E+\Omega)[n+f(\Omega+E)]+\int_{E+\Delta}^\infty\!\!\alpha^2F\,C_+(\Omega-E)[n+f(\Omega-E)]\Big\},\tag{8}$$

with $C_\pm(E')=N(E')[1\pm\Delta^2/EE']$ and $d\Omega$ understood.

**Thermal factors.** Let $p=e^{\Omega/T}$ and $y=e^{E/T}$, so that $1-f(E)=y/(1+y)$. Then

$$n+f(\Omega-E)=\frac1{p-1}+\frac y{p+y}=\frac{p(1+y)}{(p-1)(p+y)}=\frac p{p-1}\cdot\frac y{p+y}\cdot\frac{1+y}y=\frac{(n+1)f(\Omega-E)}{1-f(E)},$$

$$n+f(\Omega+E)=\frac1{p-1}+\frac1{py+1}=\frac{p(1+y)}{(p-1)(py+1)}=\frac1{p-1}\cdot\frac{py}{py+1}\cdot\frac{1+y}y=\frac{n[1-f(\Omega+E)]}{1-f(E)}.$$

With $f(\Omega-E)=1-f(E-\Omega)$ in the emission term, (8) becomes (1) and (2).

## Second derivation: golden rule for Bogoliubov quasiparticles

**Amplitudes.** Start from the mean-field Hamiltonian $\sum_k\Psi_k^\dagger(\xi\tau_3+\Delta\tau_1)\Psi_k$ with $E=\sqrt{\xi^2+\Delta^2}$. The eigenvector for $+E$ is $(u,v)$ and for $-E$ it is $(-v,u)$, with $u^2=\frac12(1+\xi/E)$, $v^2=\frac12(1-\xi/E)$ and $uv=\Delta/2E$. Hence $\Psi_k=(u,v)^T\gamma_{k0}+(-v,u)^T\gamma^\dagger_{k1}$, where $\gamma_{k0}$ removes a quasiparticle $k\!\uparrow$ and $\gamma_{k1}$ removes one at $-k\!\downarrow$. The four products in the vertex are $(u',v')\tau_3(u,v)^T=uu'-vv'$, $(-v',u')\tau_3(u,v)^T=-(uv'+vu')$, $(u',v')\tau_3(-v,u)^T=-(uv'+vu')$ and $(-v',u')\tau_3(-v,u)^T=vv'-uu'$. Reordering $\gamma_{k'1}\gamma^\dagger_{k1}=-\gamma^\dagger_{k1}\gamma_{k'1}$,

$$\Psi^\dagger_{k'}\tau_3\Psi_k=(uu'-vv')\big(\gamma^\dagger_{k'0}\gamma_{k0}+\gamma^\dagger_{k1}\gamma_{k'1}\big)-(uv'+vu')\big(\gamma_{k'1}\gamma_{k0}+\gamma^\dagger_{k'0}\gamma^\dagger_{k1}\big).$$

The electron part and the hole part of a quasiparticle see a lattice potential with opposite signs, so they subtract in scattering and add in pair annihilation. Squaring, with $u^2u'^2+v^2v'^2=\frac12(1+\xi\xi'/EE')$, $u^2v'^2+v^2u'^2=\frac12(1-\xi\xi'/EE')$ and $2uvu'v'=\Delta^2/2EE'$,

$$S=(uu'-vv')^2=\frac12\Big[1+\frac{\xi\xi'-\Delta^2}{EE'}\Big],\qquad R=(uv'+vu')^2=\frac12\Big[1-\frac{\xi\xi'-\Delta^2}{EE'}\Big].$$

A vertex odd under time reversal has a relative minus sign between the two spin terms, is the unit matrix in Nambu space, and reverses the sign of $\Delta^2$ in both expressions. The program tests all four squared amplitudes by diagonalizing the mean-field Hamiltonian in the Fock space of the four orbitals.

**Collision integral.** The coupling is $\sum_{kk'}g\,\Psi^\dagger_{k'}\tau_3\Psi_k(b_q+b^\dagger_{-q})$, in which each spin term occurs once. The operator $\gamma_{k0}$ appears only through $\Psi_k$, so for each $k'$ there is one scattering term and one recombination term. With $\sum_{k'}|g|^2\to\int d\xi'\int d\Omega\,\alpha^2F$, the energy delta function of the golden rule fixes $\Omega$. Let $f$ be the occupation of the state $k$ and $f'$ that of the partner, and let $\alpha^2F=0$ for negative argument:

$$\dot f=2\pi\!\int\!d\xi'\Big\{S\,\alpha^2F(E-E')\big[nf'(1-f)-(n+1)f(1-f')\big]+S\,\alpha^2F(E'-E)\big[(n+1)f'(1-f)-nf(1-f')\big]+R\,\alpha^2F(E+E')\big[n(1-f)(1-f')-(n+1)ff'\big]\Big\}.\tag{9}$$

Each bracket is gain minus loss, with $n$ taken at the argument of its $\alpha^2F$.

**Relaxation of one state.** Disturb $f$ alone, with $f'=f(E')$ and $n$ in equilibrium. Since (9) is linear in $f$, $\delta\dot f=-\delta f/\tau$ with $1/\tau=-\partial\dot f/\partial f$. The three brackets give

$$nf'+(n+1)(1-f')=n+1-f',\qquad(n+1)f'+n(1-f')=n+f',\qquad n(1-f')+(n+1)f'=n+f'.$$

These are the thermal weights of (8): $n+1-f(E-\Omega)=n+f(\Omega-E)$ for emission, $n+f(E+\Omega)$ for absorption, $n+f(\Omega-E)$ for recombination. Everything except $\xi\xi'$ depends on $\xi'$ through $E'$, so the $\xi\xi'$ term cancels between $+\xi'$ and $-\xi'$, and $\int d\xi'\to2\int_\Delta^\infty dE'N(E')$ because $d\xi'=N\,dE'$ on each branch. The factor 2 cancels the $\frac12$ in $S$ and $R$, leaving $C_\mp(E')$. Changing variable from $E'$ to $\Omega$ gives (8) with $Z_1=1$. The program differentiates (9) numerically with explicit $u,v$ and finds $1.797198$, $0.801103$ and $4.637011$ (gap units) for emission, absorption and recombination, equal to the integrals (1) and (2).

The factor $1/[1-f(E)]$ now has a meaning. Write a channel as $\dot f=I(1-f)-Of$. In equilibrium $I=Of/(1-f)$, so the relaxation rate is $I+O=O/(1-f)$. Kaplan's integrands are the loss rates $O$, and the prefactor adds the inverse process; in $1/\tau_r$ that is pair breaking into the state $k$.

**The factor $1/Z_1$.** The mean-field Hamiltonian has no frequency-dependent self-energy, so this factor must be imported. For constant $Z_1$, $G=Z_1^{-1}(z+\tilde\xi\tau_3+\Delta\tau_1)/(z^2-\tilde\xi^2-\Delta^2)$ with $\tilde\xi=\xi/Z_1$. Each fermion leg carries $Z_1^{-1/2}$, so $|g|^2\to|g|^2/Z_1^2$, while $d\xi'=Z_1d\tilde\xi'$ raises the density of final states by $Z_1$. The net factor is $1/Z_1$.

**Relaxation of the density.** Now disturb all states, both spins alike, by $\delta f(\xi)$. The quasiparticle number is proportional to $\int d\xi\,f$. The scattering terms of (9) are antisymmetric under $\xi\leftrightarrow\xi'$ and drop out of $\int d\xi\,\dot f$. The recombination bracket varies by $-(n+f')\delta f-(n+f)\delta f'$, and the two terms are equal after the symmetric double integral. Hence $\delta\dot n_{qp}=-2\langle1/\tau_r\rangle\,\delta n_{qp}$, averaged with weight $\delta f$: each event removes two quasiparticles. The program obtains the ratio $2.000000$ for $\delta f\propto f$.

## Limits and the low-temperature law

For $\Delta\to0$ all $C_\pm\to1$, and at $T=0$ only emission survives, $1/\tau=(2\pi/Z_1)\int_0^E\alpha^2F\,d\Omega$, the normal-metal result. For finite $\Delta$ at $T=0$ a quasiparticle at the edge is stable: it has no lower state, no phonon to absorb and no partner.

For $T\ll\Delta$ put $E'=\Delta+x$ in the recombination term of (8). The weight $n(E+E')+f(E')$ equals $e^{-\Delta/T}e^{-x/T}$ up to relative corrections of order $e^{-\Delta/T}$, so only $x\lesssim T$ matters. There

$$C_+=\frac{E'+\Delta^2/E}{\sqrt{x(2\Delta+x)}}\approx\frac{\Delta(1+\Delta/E)}{\sqrt{2\Delta x}},$$

and if $\alpha^2F$ is nonzero at $E+\Delta$ and smooth on the scale $T$, it can be taken out of the integral. With $\int_0^\infty x^{-1/2}e^{-x/T}dx=\sqrt{\pi T}$,

$$\frac1{\tau_r(E)}\to\frac{2\pi}{Z_1}\alpha^2F(E+\Delta)\Big(1+\frac\Delta E\Big)\sqrt{\frac{\pi\Delta T}2}\,e^{-\Delta/T},\qquad\frac1{\tau_r(\Delta)}\to\frac{2\pi}{Z_1}\alpha^2F(2\Delta)\sqrt{2\pi\Delta T}\,e^{-\Delta/T}.\tag{10}$$

So $\tau_r\propto T^{-1/2}e^{\Delta/k_BT}$ on cooling, as the leading term of an expansion in $T/\Delta$. The temperature dependence is that of the number of partners. With $\mathcal N=Z_1N_0$ the single-spin quasiparticle density of states, two spins and two branches give $n_{qp}=4\mathcal N\int N f\,dE\to4\mathcal N\sqrt{\pi\Delta T/2}\,e^{-\Delta/T}=2\mathcal N\sqrt{2\pi\Delta T}\,e^{-\Delta/T}$, and $1/\tau_r(\Delta)=\pi\alpha^2F(2\Delta)\,n_{qp}/(Z_1\mathcal N)$. The activation energy is $\Delta$ and not $2\Delta$, because one quasiparticle is given and the phonon is emitted spontaneously.

Two derivations have given Kaplan's rates (1) and (2), and their low-temperature limit has given the recombination law (10). What remains is the role of the coherence factor, the scattering law for a Debye spectrum, the limits of the recombination law, the strong-coupling corrections, a worked example and a comparison of what the two derivations assume.

Numerical values quoted here were computed with a short program.
